Time reversal does not protect silicon's two confined valleys from splitting

**The argument under review**

The submitted argument concerns an electron in a silicon well grown along z = [001]. Confinement and strain leave two low valleys, at +k₀ and −k₀ along z. The argument runs: "Time reversal turns +k₀ into −k₀. The interface is nonmagnetic, so time reversal is a symmetry. Hence the two valleys have equal energy, and splitting them requires a magnetic perturbation."

The first two sentences are correct. Does the third follow?

**What the symmetry guarantees**

With spin there are four states. Let the Pauli matrices τ act on the valley index and σ on the spin. Time reversal swaps the valleys, flips the spin and conjugates complex numbers:

T = τx (iσy) K, T² = −1.

The partner of (+,↑) is therefore (−,↓), not (−,↑). Kramers' theorem says that a state and its partner are orthogonal and degenerate. This makes each level at least twofold; it does not make all four states degenerate.

To see what T permits, transform each matrix. Conjugation leaves τx alone, reverses τy and leaves τz alone; the swap by τx then reverses τy and τz. The net result is

τx → τx, τy → τy, τz → −τz, σ → −σ.

Of the sixteen products, six are unchanged: 1, τx, τy, τzσx, τzσy, τzσz. The general T-symmetric Hamiltonian at zero in-plane momentum is

H = E₀ + Δ₁τx + Δ₂τy + τz(λ·σ).

The last five matrices anticommute in pairs and each squares to 1, so the cross terms cancel in the square:

(H − E₀)² = Δ₁² + Δ₂² + |λ|².

H − E₀ has zero trace, so each root occurs twice. With |Δ|² = Δ₁² + Δ₂²,

E = E₀ ± √(|Δ|² + |λ|²), E_v = 2√(|Δ|² + |λ|²).

These are two Kramers doublets separated by E_v. Nothing in T forces Δ to vanish.

An ideal interface has a twofold axis along z and mirror planes containing z. I take the valley states to be unchanged by these operations, as for silicon's lowest conduction band on this axis. The twofold rotation reverses σx and σy, and a vertical mirror reverses σz. All λ terms drop out, leaving E_v = 2|Δ|.

In the bulk, translation symmetry together with T is enough to protect the valleys (silicon's inversion symmetry would serve in place of T). Translation makes k a good label, so no term can connect +k₀ to −k₀; T then equates their energies. In a uniform 400-site ring of the chain defined below, the two lowest levels agree within 10⁻¹¹ eV. Raising one site by 0.01 eV, a nonmagnetic change, separates them by 0.038 meV.

**The coupling made by an interface**

A chain with one site per atomic layer, spacing b, suffices to calculate Δ. With φ = kb,

ε(φ) = 2v cos φ + 2u cos 2φ.

Its derivative, −2 sin φ (v + 4u cos φ), vanishes at the valley phase θ = k₀b if v = −4u cos θ. Using cos 2φ = 2cos²φ − 1 and completing the square,

ε − ε_min = 4u(cos φ − cos θ)².

Near the minimum this is 4u sin²θ (φ − θ)². Equating it to ħ²(k − k₀)²/2m gives u = ħ²/(8mb² sin²θ), where m is the longitudinal mass.

Let a field press the electron against a barrier of height U₀. Write f for the electron charge times the field:

V_n = U₀ + fbn for n ≤ 0, V_n = fbn for n ≥ 1.

The slowly varying envelope F_n, real and normalized, obeys

−t(F_{n+1} + F_{n−1} − 2F_n) + V_nF_n = E₀F_n, t = ħ²/(2mb²).

The state |+⟩ is F_n exp(iθn) built from waves in the +k₀ half of the zone, and |−⟩ is its counterpart. This restriction matters: the kinetic energy is diagonal in k, so it cannot connect the halves, and the potential alone does. Neglecting the small envelope tails that the restriction cuts off,

Δ = ⟨+|V|−⟩ = Σ V_nF_n² exp(−2iθn).

This is first-order degenerate perturbation theory. It requires E_v to be small compared with the distance to the next subband, and U₀ to be small compared with the band height between the valleys, 1.40 eV for the parameters below.

The smooth ramp has little weight at the rapid phase 2θ, so keep the step. In the barrier F_n = F₀exp(κbn), with cosh κb = 1 + (U₀ − E₀)/2t, neglecting the ramp there. Setting j = −n, the geometric series gives

|Δ| = U₀F₀² |Σ_{j≥0} exp(−2κbj + 2iθj)| = U₀F₀² / |1 − exp(−2κb + 2iθ)|.

F₀² follows from a balance of forces. Multiply the envelope equation at n+1 by F_n, and that at n by F_{n+1}, and subtract:

(V_{n+1} − V_n)F_nF_{n+1} = t[F_nF_{n+2} + F_n² − F_{n+1}² − F_{n+1}F_{n−1}].

Summed over n, the right side cancels term by term for a bound state. On the left, every bond contributes slope fb, and the bond from 0 to 1 also contributes −U₀. Hence

U₀F₀F₁ = fb ΣF_nF_{n+1} ≈ fb,

because a slowly varying normalized envelope makes the sum nearly 1. The envelope equation at n = 0 gives F₁ = 2cosh(κb)F₀ − exp(−κb)F₀ = exp(κb)F₀. Thus U₀F₀² ≈ fb exp(−κb), and

E_v ≈ 2fb / |exp(κb) − exp(−κb + 2iθ)| = fb / |sinh(κb − iθ)|.

The last step takes out a factor exp(iθ), of modulus 1. Since |sinh(x − iθ)|² = sinh²x + sin²θ,

E_v ≈ fb / √(sinh²κb + sin²θ).

**A second case: an impenetrable wall**

The first-order formula cannot be trusted for U₀ → ∞, but the chain can then be solved directly. The wall imposes ψ₀ = ψ₋₁ = 0, two conditions because hops reach two layers. Write s = sin θ, c = cos θ, w = exp(iθ), and let (Cψ)_n = (ψ_{n+1} + ψ_{n−1})/2. Close to the wall, energy and field are small, so 4u(C − c)²ψ = 0. Its real solutions are

ψ_n = φ_n + φ_n*, φ_n = (α + βn)wⁿ.

From ψ₀ = 0, α = iA with A real. From ψ₋₁ = 0, Re[(iA − β)w*] = 0, so As = Re(βw*). With β = B exp(iγ), A = B cos(γ − θ)/s, and

α/β = i exp(−iγ) cos(γ − θ)/s,
Re(α/β) = [sin(2γ − θ) + s]/(2s),
Im(α/β) = [cos(2γ − θ) + c]/(2s).

One more condition fixes γ. Inside the well the smooth ramp does not mix valleys, so φ alone satisfies the chain equation and decays far away. Define χ = (C − c)φ, which near the wall equals isβwⁿ. Since 4u(C − c)χ = (E − V)φ has a real factor on the right, φ*(C − c)χ is real; so is [(C − c)φ]*χ = |χ|². The imaginary part of their difference is J_n − J_{n−1} = 0, where

J_n = ½ Im(φ_n*χ_{n+1} − φ_{n+1}*χ_n).

This valley current is constant and vanishes far away, so J₀ = 0. Inserting φ₀ = α, φ₁ = (α + β)w, χ₀ = isβ and χ₁ = isβw,

0 = Im[−2s²α*β − isw*|β|²] = −2s² Im(α*β) − sc|β|²,

so Im(α/β) = c/(2s). Comparison with the earlier expression gives cos(2γ − θ) = 0, hence

Re(α/β) = ½ ± 1/(2s).

The two standing waves see effective walls 1/s layers apart. In a linear potential, raising the energy by fbδ moves the decaying solution outward by δ layers and lowers α/β by δ. The energies therefore differ by

E_v = fb / sin θ.

The first-order formula has the same limit for κb → 0.

**Numbers**

Take rough values for a Si well beside Si₀.₇Ge₀.₃: U₀ = 0.15 eV, field 0.05 MV/cm, m = 0.92 electron masses, b = 0.13575 nm and k₀ = 9.836 nm⁻¹. Then θ = 1.3352 rad, f = 5 meV/nm and fb = 0.679 meV. The envelope gives κb = 0.239, so

E_v ≈ 0.679 meV / √(0.058 + 0.946) = 0.678 meV.

Diagonalizing the full chain, without an envelope, gives 0.698 meV (1.12×10⁻²² J). The first-order result is 3% below it. The next subband lies 17.6 meV higher, so treating the valley pair separately is justified.

At fixed field, the full result stays at 0.698 meV for barriers of 0.10, 0.15 and 0.20 eV, while the first-order formula falls from 0.685 to 0.670 meV. The barrier dependence in that formula is thus an error of the approximation. The impenetrable-wall result, 0.6788/0.9724 = 0.698 meV, agrees with all three. I have derived it for the infinite wall; for finite barriers the agreement is numerical. At U₀ = 0.15 eV, fields of 0.02 and 0.10 MV/cm give 0.279 and 1.397 meV, in proportion to the field.

For a single step without disorder, sharpness is essential. The factor exp(−2ik₀z) repeats every π/k₀ = 0.32 nm, and a step spread smoothly over more than this largely averages it out. With the field held fixed and a tanh profile centred midway between two layers, 10–90% interface widths of 0.22, 0.44 and 1.10 nm give 0.17 meV, 0.013 meV and 4×10⁻⁶ meV. These values depend strongly on the shape of the profile. A straight ramp, which has corners, with the same centre and 10–90% width leaves far more at the two larger widths (about 0.06 and 0.04 meV), though less at 0.22 nm (about 0.07 meV). Time reversal holds equally in all these cases.

**Where Kramers degeneracy appears**

Add a spin-orbit hop i(0.20 meV)σx between neighbouring layers, chosen large and deliberately breaking the twofold rotation symmetry that excluded such a term above. Its expectation value in the two valleys is ±λσx, with λ ≈ 2(0.20 meV) sin θ = 0.39 meV. The predicted separation is

√(0.698² + 4×0.388²) meV = 1.04 meV,

as the full chain also gives. Each level remains double within 10⁻¹⁰ eV. A magnetic field of 1 T along z, taken to act on the spin alone with g = 2, then splits the lowest doublet by 0.077 meV. Breaking time reversal is needed for this second splitting, not for the first.

**Relation to real wells**

The chain omits silicon's actual Bloch functions, so its absolute splitting is an order of magnitude. Replacing the layer sum by an integral, for small κ, changes 1/(2 sin θ) to 1/(2θ) and gives f/k₀ = 0.51 meV instead of 0.70 meV. Splittings in Si/SiGe dots are roughly 0.01 to 0.3 meV, below the ideal value here.

The assumption most exposed in a device is the flat, abrupt interface. A one-layer step under the middle of a dot reduces E_v strongly. Averaging the two potentials gives 0.23 meV, but this is crude: vertical confinement (17.6 meV) is much stiffer than lateral confinement (about 1.8 meV for a 15 nm dot), so the envelope follows the step and it is the two couplings Δ, differing in phase by 2θ, that average. With equal weight on the two terraces this gives E_v|cos θ| ≈ 0.16 meV, and the value changes as the dot moves relative to the step. Random alloy layers under a dot of radius 15 nm spread the sharp-interface value by roughly 0.01 to 0.02 meV. That far exceeds the splitting left by a smooth 1.1 nm interface, which suggests, though I have not calculated it, that disorder sets the scale there.

Two other omissions matter little for these parameters. A second barrier near 10 nm changes E_v by at most about 0.2%, depending on the exact layer where it starts; in a thinner well it matters more, from under 1% to about 8% between 6.9 and 7.5 nm, again depending on the layer. Tunnelling out through the tilted barrier has an estimated probability near 10⁻²⁶, and the field is about a sixth of a rough breakdown value. Temperature matters for use: kT is 0.009 meV at 0.1 K but 0.34 meV at 4 K, half the splitting.

**Recommendation**

The claim of symmetry protection should be withdrawn. A defensible replacement is: "Time reversal keeps each valley-split level doubly degenerate. To first order, and without spin-orbit coupling, the splitting between levels is set by the part of the confinement that connects the two valleys, which in a one-band model is its 2k₀ component. It may be small if the interface is smooth or if contributions cancel." The numerical output follows.

Computed results

```
T-even valley,spin products: 11, x1, y1, zx, zy, zz
left by twofold axis and mirror: 11, x1, y1
lattice constant 0.543 nm, layer spacing b 0.13575 nm
k0 9.836 1/nm, theta 1.3352 rad
longitudinal mass 0.92 m0, transverse 0.19 m0
chain hoppings: v -0.5549 eV, u 0.5942 eV; envelope t 2.2473 eV
band height between valleys at k=0: 1.397 eV
barrier U0 0.15 eV, field 0.05 MV/cm
ring valley gap, uniform: below 1e-11 eV; one site +0.01 eV: 0.0381 meV
envelope energy E0 21.27 meV
next subband above E0 by 17.63 meV
kappa*b 0.2388, envelope F_0^2 0.003562
U0*F_0*F_1 0.6778 meV, e*field*b 0.6788 meV
|Delta| 0.3382 meV, phase 0.180 rad
E_v full chain 0.6983 meV = 1.119e-22 J
E_v from 2|Delta| 0.6765 meV
E_v closed formula 0.6775 meV
U0 0.15 eV, field 0.02 MV/cm: full 0.2793 meV, closed 0.2704 meV
U0 0.15 eV, field 0.05 MV/cm: full 0.6983 meV, closed 0.6775 meV
U0 0.15 eV, field 0.10 MV/cm: full 1.3968 meV, closed 1.3586 meV
U0 0.10 eV, field 0.05 MV/cm: full 0.6983 meV, closed 0.6852 meV
U0 0.20 eV, field 0.05 MV/cm: full 0.6983 meV, closed 0.6699 meV
interface 10-90% width 0.22 nm: E_v 172.5 ueV
interface 10-90% width 0.44 nm: E_v 12.69 ueV
interface 10-90% width 1.10 nm: E_v 0.003762 ueV
spin-orbit hop 0.20 meV, lambda 0.3884 meV
E_v with it: full 1.0434 meV, formula 1.0445 meV
Kramers doublets then split by less than 1e-10 eV
lowest doublet at 1 T splits by 0.0772 meV
monolayer step under mid-dot: E_v 0.2275 meV
second barrier at 10 nm: E_v 0.6983 meV
dot radius 15 nm, effective atoms per layer 9579
alloy noise per layer 2.341 meV
E_v over 40 alloys: mean 0.7000 meV, spread 0.0187 meV
lateral scale hbar^2/(m_t r^2) 1.782 meV
tilted barrier: exit at 25.7 nm, log10 transmission -26.3
kT at 0.1 K 0.0086 meV, at 4 K 0.3447 meV
kT equals E_v at 8.10 K
field / rough breakdown field 0.17
```
